# Why one platinum distance can give two Fourier peaks: a program that tests the result

```python
# Result under test: the plane-wave backscattering amplitude of a heavy atom,
#   f(k) = (1/k) sum_l (-1)^l (2l+1) exp(i delta_l) sin(delta_l),
# passes near zero where even-l and odd-l waves cancel. Its modulus then has
# a minimum, its phase turns at the rate |f'|/|f|, and a Fourier transform
# across the minimum can split the peak of one single shell.
# Symbols: k wavenumber, delta_l phase shifts, t_l = exp(i delta_l) sin(delta_l),
# R neighbour distance, r Fourier distance, sigma2 mean-square disorder,
# w width of a Gaussian window, V potential, M scalar-relativistic mass.
# Atoms: self-consistent local-density exchange, no spin-orbit coupling.
# Atomic work is in Hartree units; k is passed in 1/angstrom.
import numpy as np
from scipy.constants import physical_constants, fine_structure
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal
from scipy.special import spherical_jn, spherical_yn, eval_legendre

BOHR = physical_constants["Bohr radius"][0] * 1e10
C = 1 / fine_structure
R = 2.8
SIGMA2 = 0.005
R_MT = 0.5 * R / BOHR
LMAX = 32
L = np.arange(LMAX + 1)[:, None]
SIGN = (-1.0) ** L


def radial_orbital(r, h, V, l, index, energy, c=C):
    """Energy and grid-point probabilities of one orbital on a log grid."""
    M = 1 + (energy - V) / (2 * c**2)
    stiff = np.sqrt(r[:-1] * r[1:]) / (np.sqrt(M[:-1] * M[1:]) * h)
    weight = r**3 * h
    diag = l * (l + 1) / (2 * M * r**2) + V
    diag[:-1] += 0.5 * stiff / weight[:-1]
    diag[1:] += 0.5 * stiff / weight[1:]
    off = -0.5 * stiff / np.sqrt(weight[:-1] * weight[1:])
    e, z = eigh_tridiagonal(diag, off, select="i", select_range=(index, index))
    return e[0], z[:, 0] ** 2


def log_grid(Z, h=0.0105):
    return np.exp(np.arange(np.log(1e-3 / Z), np.log(25.0), h)), h


def solve_atom(Z, shells):
    """Self-consistent atom; shells[l] lists occupations by rising n."""
    r, h = log_grid(Z)
    x = r * Z ** (1 / 3) / 0.885
    V = -(1 + (Z - 1) / (1 + 0.6 * x) ** 2) / r
    energy = {(l, i): 0.0 for l in shells for i in range(len(shells[l]))}
    for _ in range(120):
        charge = np.zeros_like(r)
        for (l, i) in energy:
            energy[l, i], p = radial_orbital(r, h, V, l, i, energy[l, i])
            charge += shells[l][i] * p
        inside = np.cumsum(charge) - 0.5 * charge
        shell = charge / r
        outside = np.cumsum(shell[::-1])[::-1] - 0.5 * shell
        density = charge / (4 * np.pi * r**3 * h)
        new = -Z / r + inside / r + outside - np.cbrt(3 * density / np.pi)
        error = np.max(np.abs(r * (new - V)))
        V = V + 0.3 * (new - V)
        if error < 1e-4:
            break
    assert error < 5e-3, ("self-consistency", Z, error)
    spline = CubicSpline(np.log(r), r * V)
    shift = float(spline(np.log(R_MT))) / R_MT
    return dict(Z=Z, r0=r[0], rV=spline, shift=shift, energy=energy)


def scatter(atom, k_angstrom, steps=1500):
    """t_l(k) from the coupled first-order radial equations."""
    k = np.atleast_1d(k_angstrom)[None, :] * BOHR
    E = C**2 * (np.sqrt(1 + (k / C) ** 2) - 1)
    x = np.linspace(np.log(atom["r0"]), np.log(R_MT), 2 * steps + 1)
    r = np.exp(x)
    V = atom["rV"](x) / r - atom["shift"]
    h = x[2] - x[0]
    ll = L * (L + 1.0)

    def slope(i, P, Q):
        a = 2 * r[i] * (1 + (E - V[i]) / (2 * C**2))
        return P + a * Q, -Q + (ll / a + r[i] * (V[i] - E)) * P

    gamma = np.sqrt(ll + 1 - (atom["Z"] / C) ** 2)
    P = np.ones((LMAX + 1, k.shape[1]))
    Q = (gamma - 1) * P / (2 * r[0] * (1 + (E - V[0]) / (2 * C**2)))
    for n in range(steps):
        i = 2 * n
        a1, b1 = slope(i, P, Q)
        a2, b2 = slope(i + 1, P + h / 2 * a1, Q + h / 2 * b1)
        a3, b3 = slope(i + 1, P + h / 2 * a2, Q + h / 2 * b2)
        a4, b4 = slope(i + 2, P + h * a3, Q + h * b3)
        P = P + h / 6 * (a1 + 2 * a2 + 2 * a3 + a4)
        Q = Q + h / 6 * (b1 + 2 * b2 + 2 * b3 + b4)
    logder = 2 * (1 + E / (2 * C**2)) * Q / P
    z = k * R_MT
    num = k * spherical_jn(L, z, True) - logder * spherical_jn(L, z)
    den = k * spherical_yn(L, z, True) - logder * spherical_yn(L, z)
    return num / (den - 1j * num)


def s_matrix_second_order(atom, k_angstrom, l):
    """exp(2i delta_l) from the second-order equation and two outer radii."""
    k = k_angstrom * BOHR
    E = C**2 * (np.sqrt(1 + (k / C) ** 2) - 1)
    derivative = atom["rV"].derivative()

    def rhs(r, y):
        V = dV = 0.0
        if r < R_MT:
            g = float(atom["rV"](np.log(r)))
            V = g / r - atom["shift"]
            dV = (float(derivative(np.log(r))) - g) / r**2
        M = 1 + (E - V) / (2 * C**2)
        dM = -dV / (2 * C**2)
        return [y[1], (dM / M - 2 / r) * y[1]
                + (l * (l + 1) / r**2 + 2 * M * (V - E)) * y[0]]

    gamma = np.sqrt(l * (l + 1) + 1 - (atom["Z"] / C) ** 2)
    ra, rb = R_MT + 0.3, R_MT + 1.0
    sol = solve_ivp(rhs, (atom["r0"], rb), [1.0, (gamma - 1) / atom["r0"]],
                    method="DOP853", rtol=1e-9, atol=1e-12,
                    max_step=0.02, t_eval=[ra, rb])
    ya, yb = sol.y[0]
    num = yb * spherical_jn(l, k * ra) - ya * spherical_jn(l, k * rb)
    den = yb * spherical_yn(l, k * ra) - ya * spherical_yn(l, k * rb)
    return 1 + 2j * num / (den - 1j * num)


def backward(t, k):
    return np.sum(SIGN * (2 * L + 1) * t, axis=0) / k


def deepest_minimum(k, modulus):
    """Smallest ratio of a local minimum to the lower of its two shoulders."""
    best = (1.0, None)
    first = np.searchsorted(k, 3.0 - 1e-9)
    for i in range(first + 1, len(k) - 1):
        if modulus[i] < modulus[i - 1] and modulus[i] < modulus[i + 1]:
            shoulder = min(modulus[first:i].max(), modulus[i:].max())
            best = min(best, (modulus[i] / shoulder, i), key=lambda b: b[0])
    return best


def two_peaks(r, modulus):
    """Highest peak, next peak within 1.2 angstrom, and their height ratio."""
    i = np.where((modulus[1:-1] > modulus[:-2])
                 & (modulus[1:-1] > modulus[2:]))[0] + 1
    i = i[np.argsort(-modulus[i])]
    near = [j for j in i[1:] if abs(r[j] - r[i[0]]) < 1.2]
    if not near:
        return r[i[0]], None, 0.0
    return r[i[0]], r[near[0]], modulus[near[0]] / modulus[i[0]]


def show(label, result):
    second = "none" if result[1] is None else f"{result[1]:.2f}"
    print(f"{label}: {result[0]:.2f}, {second} A; ratio {result[2]:.3f}")


# Orbital solver against the nonrelativistic hydrogenic law.
grid, step = log_grid(78)
for l, index in ((0, 0), (1, 1), (2, 0)):
    e, _ = radial_orbital(grid, step, -78 / grid, l, index, 0.0, c=1e7)
    exact = -78**2 / (2 * (index + l + 1) ** 2)
    assert abs(e / exact - 1) < 1e-3, (l, index, e, exact)

pt = solve_atom(78, {0: [2, 2, 2, 2, 2, 1], 1: [6, 6, 6, 6],
                     2: [10, 10, 9], 3: [14]})
sc = solve_atom(21, {0: [2, 2, 2, 2], 1: [6, 6], 2: [1]})
k = np.linspace(2.0, 16.0, 281)
t_pt, t_sc = scatter(pt, k), scatter(sc, k)
f_pt, f_sc = backward(t_pt, k), backward(t_sc, k)
assert np.max(np.abs((2 * LMAX + 1) * t_pt[-1])) < 1e-3

# Phase shifts from a different equation, integrator and matching rule.
for l in (0, 2, 3, 5):
    direct = 1 + 2j * scatter(pt, 6.0)[l, 0]
    assert abs(direct - s_matrix_second_order(pt, 6.0, l)) < 2e-3, l

# The heavy atom has the deeper minimum.
contrast_pt, i_min = deepest_minimum(k, np.abs(f_pt))
contrast_sc, _ = deepest_minimum(k, np.abs(f_sc))
assert i_min is not None and contrast_pt < contrast_sc
f_spline = CubicSpline(k, f_pt)
fine = np.linspace(k[i_min - 1], k[i_min + 1], 2001)
km = fine[np.argmin(np.abs(f_spline(fine)))]

# Phase rate: finite difference of arg f against the partial-wave derivative.
dk = 0.002
k3 = np.array([km - dk, km, km + dk])
t3 = scatter(pt, k3)
f3 = backward(t3, k3)
S3 = 1 + 2j * t3
delta_rate = np.angle(S3[:, 2] * np.conj(S3[:, 0])) / (4 * dk)
f0 = f3[1]
f_prime = np.sum(SIGN[:, 0] * (2 * L[:, 0] + 1) * S3[:, 1] * delta_rate) / km
f_prime -= f0 / km
phase_rate = np.angle(f3[2] * np.conj(f3[0])) / (2 * dk)
assert abs(abs(phase_rate) / (abs(f_prime) / abs(f0)) - 1) < 0.03
phase = np.unwrap(np.angle(f_pt))
used = (k >= 3.0) & (k <= 15.0)
typical_rate = np.median(np.abs(np.gradient(phase, k)[used]))
assert abs(phase_rate) > typical_rate

# Optical theorem by angular quadrature; forward scattering remains strong.
mu, wt = np.polynomial.legendre.leggauss(80)
amp = (2 * L[:, 0] + 1) * t3[:, 1] / km
f_angle = np.sum(amp[:, None] * eval_legendre(L, mu[None, :]), axis=0)
cross_section = 2 * np.pi * np.sum(wt * np.abs(f_angle) ** 2)
forward = np.sum(amp)
assert abs(cross_section / (4 * np.pi * forward.imag / km) - 1) < 1e-6
assert abs(forward) > 3 * abs(f0)


# Fourier lobes of a linear passage s*kappa + i*b under a Gaussian window.
def lobe_positions(s, b, w):
    q0 = b / (s * w**2)
    root = np.sqrt(q0**2 + 4 / w**2)
    return np.sort(R - np.array([-q0 + root, -q0 - root]) / 4)


r_wide = np.arange(R - 3, R + 3, 0.005)
kappa = np.linspace(-8, 8, 1601)
kernel = np.exp(2j * np.outer(R - r_wide, kappa))
model = np.abs(kernel @ ((kappa + 0.5j) * np.exp(-kappa**2 / 2)))
found = two_peaks(r_wide, model)
assert found[1] is not None
assert np.allclose(np.sort(found[:2]), lobe_positions(1.0, 0.5, 1.0), atol=0.01)

# The same local law against the computed Pt amplitude in a narrow window.
w = 0.2
kappa = np.linspace(-5 * w, 5 * w, 401)
q = np.linspace(-12, 12, 121)
gauss = np.exp(-kappa**2 / (2 * w**2))
numeric = np.exp(1j * np.outer(q, kappa)) @ (f_spline(km + kappa) * gauss)
numeric = numeric * (kappa[1] - kappa[0])
local = np.sqrt(2 * np.pi) * w * (f0 + 1j * f_prime * w**2 * q)
local = local * np.exp(-(w * q) ** 2 / 2)
local_error = np.max(np.abs(numeric - local)) / np.max(np.abs(numeric))
assert local_error < 0.2, local_error

# First-shell transform: Pt absorber, d final state, twelve neighbours.
r = np.arange(1.0, 4.2, 0.005)


def shell_peaks(f, power, k_low=3.0, k_high=15.0):
    central = 1 + 2j * t_pt[2]
    chi = 12 / (k * R**2) * np.imag(f * central * np.exp(2j * k * R))
    chi = chi * np.exp(-2 * k**2 * SIGMA2)
    edge = np.clip(np.minimum(k - k_low, k_high - k) / 2, 0, 1)
    window = np.sin(np.pi / 2 * edge) ** 2
    ft = np.exp(-2j * np.outer(r, k)) @ (k**power * chi * window)
    return two_peaks(r, np.abs(ft))


by_power = {n: shell_peaks(f_pt, n) for n in (1, 2, 3)}
best = max(by_power, key=lambda n: by_power[n][2])
line = np.polyval(np.polyfit(k[used], phase[used], 1), k)
power_fit = np.polyfit(np.log(k[used]), np.log(np.abs(f_pt[used])), 1)
smooth = np.exp(np.polyval(power_fit, np.log(k)))
light = shell_peaks(f_sc, best)
straight = shell_peaks(np.abs(f_pt) * np.exp(1j * line), best)
no_dip = shell_peaks(smooth * np.exp(1j * phase), best)
neither = shell_peaks(smooth * np.exp(1j * line), best)
above = shell_peaks(f_pt, best, k_low=km + 1)
assert by_power[best][2] > 0.15, by_power
assert by_power[best][2] > light[2], (by_power, light)
assert by_power[best][2] > neither[2], (by_power, neither)

print(f"distance R {R:.2f} A, muffin-tin radius {R / 2:.2f} A")
print(f"disorder sigma2 {SIGMA2:.4f} A^2; window 3-15 1/A, tapers 2 1/A")
print(f"Pt 5d, 6s energies {pt['energy'][2, 2]:.3f}, "
      f"{pt['energy'][0, 5]:.3f} hartree")
print("k (1/A): |f| Pt (A), arg f Pt (rad), |f| Sc (A)")
for kk in range(3, 15):
    i = np.argmin(np.abs(k - kk))
    print(f"{kk:2d}: {abs(f_pt[i]):.3f}, {phase[i]:.2f}, {abs(f_sc[i]):.3f}")
print(f"Pt minimum k_m {km:.3f} 1/A, |f| {abs(f0):.4f} A")
print(f"minimum/lower shoulder: Pt {contrast_pt:.3f}, Sc {contrast_sc:.3f}")
print(f"|f'| at k_m {abs(f_prime):.4f} A^2")
print(f"phase rate at k_m {phase_rate:.3f} A, median size {typical_rate:.3f} A")
print(f"forward |f(0)| at k_m {abs(forward):.3f} A")
print("even and odd sums (A), f = even - odd")
for kk in (km - 1, km, km + 1):
    t = scatter(pt, kk)[:, 0]
    term = (2 * L[:, 0] + 1) * t / kk
    a, b = term[::2].sum(), term[1::2].sum()
    print(f"k {kk:.2f} 1/A: even {a:.3f}, odd {b:.3f}")
print("at k_m, l: delta Pt, delta Sc (rad, mod pi), d delta/dk Pt (A), term (A)")
S_sc = 1 + 2j * scatter(sc, km)[:, 0]
for l in range(11):
    term = (-1) ** l * amp[l]
    print(f"{l:2d}: {np.angle(S3[l, 1]) / 2:.3f}, {np.angle(S_sc[l]) / 2:.3f}, "
          f"{delta_rate[l]:.3f}, {term:.3f}")
w = 1.2
signed_b = -np.sign(phase_rate) * abs(f0)
lobes = lobe_positions(abs(f_prime), signed_b, w)
gauss = np.exp(-(k - km) ** 2 / (2 * w**2))
wide = np.abs(np.exp(2j * np.outer(R - r_wide, k)) @ (f_pt * gauss))
print(f"Gaussian w {w:.1f} 1/A: |b|/(s w) {abs(f0 / f_prime) / w:.3f}")
print(f"linear-law lobes {lobes[0]:.2f}, {lobes[1]:.2f} A")
show("same window, computed f", two_peaks(r_wide, wide))
print(f"narrow-window error of linear law {100 * local_error:.1f} percent")
print("first-shell peaks: highest, second; height ratio")
for n in by_power:
    show(f"Pt, k^{n} weight", by_power[n])
print(f"weight used in the controls: k^{best}")
show("Sc neighbour", light)
show("Pt, straight phase", straight)
show("Pt, smooth modulus", no_dip)
show("Pt, both smoothed", neither)
show("Pt, window from k_m + 1", above)
print("no test failed")
```

Running it gives:

```
distance R 2.80 A, muffin-tin radius 1.40 A
disorder sigma2 0.0050 A^2; window 3-15 1/A, tapers 2 1/A
Pt 5d, 6s energies -0.190, -0.182 hartree
k (1/A): |f| Pt (A), arg f Pt (rad), |f| Sc (A)
 3: 1.348, 2.81, 0.751
 4: 0.887, 4.11, 1.033
 5: 0.395, 5.24, 1.116
 6: 0.096, 7.94, 1.015
 7: 0.447, 8.87, 0.824
 8: 0.602, 9.23, 0.651
 9: 0.585, 9.53, 0.514
10: 0.523, 9.86, 0.408
11: 0.483, 10.24, 0.329
12: 0.500, 10.56, 0.268
13: 0.545, 10.76, 0.221
14: 0.586, 10.86, 0.184
Pt minimum k_m 5.834 1/A, |f| 0.0649 A
minimum/lower shoulder: Pt 0.105, Sc 0.993
|f'| at k_m 0.4508 A^2
phase rate at k_m 6.942 A, median size 0.350 A
forward |f(0)| at k_m 4.286 A
even and odd sums (A), f = even - odd
k 4.83 1/A: even 0.581+1.547j, odd 0.408+1.993j
k 5.83 1/A: even 0.839+2.004j, odd 0.793+1.959j
k 6.83 1/A: even 0.836+2.155j, odd 1.157+1.922j
at k_m, l: delta Pt, delta Sc (rad, mod pi), d delta/dk Pt (A), term (A)
 0: 0.734, 0.417, -0.404, 0.085+0.077j
 1: 1.543, -1.536, -0.348, -0.014-0.514j
 2: -1.278, -0.502, -0.228, -0.237+0.785j
 3: 1.526, 1.203, 0.091, -0.053-1.198j
 4: 1.011, 0.566, 0.378, 0.694+1.107j
 5: 0.368, 0.259, 0.236, -0.633-0.244j
 6: 0.124, 0.095, 0.133, 0.274+0.034j
 7: 0.034, 0.027, 0.051, -0.087-0.003j
 8: 0.008, 0.006, 0.014, 0.022+0.000j
 9: 0.001, 0.001, 0.003, -0.004-0.000j
10: 0.000, 0.000, 0.001, 0.001+0.000j
Gaussian w 1.2 1/A: |b|/(s w) 0.120
linear-law lobes 2.36, 3.19 A
same window, computed f: 3.52, 2.61 A; ratio 0.623
narrow-window error of linear law 6.8 percent
first-shell peaks: highest, second; height ratio
Pt, k^1 weight: 3.01, 2.59 A; ratio 0.959
Pt, k^2 weight: 2.66, 2.92 A; ratio 0.998
Pt, k^3 weight: 2.78, 2.19 A; ratio 0.278
weight used in the controls: k^2
Sc neighbour: 2.53, 1.44 A; ratio 0.034
Pt, straight phase: 2.92, 3.64 A; ratio 0.204
Pt, smooth modulus: 2.90, 3.36 A; ratio 0.506
Pt, both smoothed: 2.92, 2.47 A; ratio 0.164
Pt, window from k_m + 1: 2.78, 2.07 A; ratio 0.244
no test failed
```
